# Why coalescing islands put a substrate-held film in tension: test program

```python
# RESULT UNDER TEST: closing a gap d between substrate-held islands releases
# W = 2*gamma_surface - gamma_boundary and costs K*d^2/2 per boundary area.
# This cost holds when all gaps close together. Such joint closure lowers
# the energy for d < sqrt(2W/K); mean film tension is then Mp*d/L.
# A last gap between closed neighbours costs more and needs a smaller d.
# L: island pitch, h: height, Mp = E/(1-nu^2): plane-strain modulus,
# k: tangential bond stiffness, ell = sqrt(Mp*h/k): strain decay length,
# K = Mp*coth(L/(2 ell))/(2 ell): closure stiffness per boundary area.
# Units: nm and GPa, hence GPa nm = J/m^2 = N/m and GPa nm^3 = 1e-18 J.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import lambertw


def closure_stiffness(modulus, height, pitch, bond):
    decay = np.sqrt(modulus * height / bond)
    return modulus / (2 * decay * np.tanh(pitch / (2 * decay)))


def harmonic_stiffness(modulus, height, pitch, bond_of_wavenumber):
    p = 2 * np.pi * np.arange(1, 40001) / pitch
    terms = 1 / (1 + modulus * height * p**2 / bond_of_wavenumber(p))
    return modulus / pitch * (1 + 2 * terms.sum())


def island_finite_elements(pitch, height, young, poisson, base, nx, nz):
    """Half island, unit gap closed; returns K and mean sigma_xx."""
    dx, dz = pitch / 2 / nx, height / nz
    lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    mu = young / (2 * (1 + poisson))
    elastic = np.array([[lam + 2 * mu, lam, 0],
                        [lam, lam + 2 * mu, 0], [0, 0, mu]])
    ke, b_integral = np.zeros((8, 8)), np.zeros((3, 8))
    sx, sz = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    for a in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for c in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            nx_der = sx * (1 + c * sz) / (2 * dx)
            nz_der = sz * (1 + a * sx) / (2 * dz)
            b = np.zeros((3, 8))
            b[0, 0::2], b[1, 1::2] = nx_der, nz_der
            b[2, 0::2], b[2, 1::2] = nz_der, nx_der
            ke += b.T @ elastic @ b * dx * dz / 4
            b_integral += b * dx * dz / 4
    i, j = np.meshgrid(np.arange(nx), np.arange(nz), indexing="ij")
    first = (i * (nz + 1) + j).ravel()
    nodes = np.stack([first, first + nz + 1, first + nz + 2, first + 1], 1)
    dof = np.stack([2 * nodes, 2 * nodes + 1], 2).reshape(-1, 8)
    rows, cols = np.repeat(dof, 8, axis=1).ravel(), np.tile(dof, 8).ravel()
    values = np.tile(ke.ravel(), len(dof))
    bottom = 2 * np.arange(nx + 1) * (nz + 1)
    pair = np.stack([bottom[:-1], bottom[1:]], 1)
    spring = base * dx / 6 * np.array([2, 1, 1, 2])
    rows = np.r_[rows, np.repeat(pair, 2, axis=1).ravel()]
    cols = np.r_[cols, np.tile(pair, 2).ravel()]
    values = np.r_[values, np.tile(spring, nx)]
    size = 2 * (nx + 1) * (nz + 1)
    matrix = coo_matrix((values, (rows, cols)), shape=(size, size)).tocsr()
    displacement = np.zeros(size)
    left = 2 * np.arange(nz + 1)
    right = left + 2 * nx * (nz + 1)
    displacement[right] = 0.5
    fixed = np.unique(np.r_[left, right, bottom + 1])
    free = np.setdiff1d(np.arange(size), fixed)
    load = -(matrix @ displacement)[free]
    displacement[free] = spsolve(matrix[free][:, free].tocsc(), load)
    half_energy = displacement @ (matrix @ displacement) / 2
    stress = (displacement[dof] @ (elastic[0] @ b_integral)).sum()
    return 4 * half_energy / height, stress / (pitch / 2 * height)


def patch_tension(decay_in_pitches, islands=41, parts=20):
    """Centre-island tension / (Mp*d/L), finite patch with free ends."""
    dx, count = 1 / parts, islands * parts
    difference = diags([-np.ones(count), np.ones(count)], [0, 1],
                       shape=(count, count + 1)).tocsr()
    mismatch = np.zeros(count)
    for boundary in range(parts, count, parts):
        mismatch[boundary - 1:boundary + 1] += 0.5
    weights = np.full(count + 1, dx)
    weights[[0, -1]] /= 2
    matrix = difference.T @ difference / dx
    matrix = matrix + diags(weights / decay_in_pitches**2)
    u = spsolve(matrix.tocsc(), -(difference.T @ mismatch) / dx)
    tension = (difference @ u + mismatch) / dx
    start = (islands // 2) * parts
    return tension[start:start + parts].mean()


# Rough iron values and a glass-like plate
E, nu, gamma_s, gamma_gb = 210.0, 0.29, 2.4, 0.8
L, h, adhesion_length, temperature = 40.0, 10.0, 0.06, 300.0
E_plate, nu_plate, plate_thickness = 70.0, 0.20, 1.0e5
Mp, mu = E / (1 - nu**2), E / (2 * (1 + nu))
Mp_plate = E_plate / (1 - nu_plate**2)
W = 2 * gamma_s - gamma_gb
k_substrate = Mp_plate * np.pi / L
k = 1 / (1 / k_substrate + h / (3 * mu))
ell = np.sqrt(Mp * h / k)
K = closure_stiffness(Mp, h, L, k)
gap_max = np.sqrt(2 * W / K)
stress_max = Mp * gap_max / L

# Shear compliance of the film from its linear through-thickness shear
mean_shift = quad(lambda z: quad(lambda t: 1 - t, 0, z)[0], 0, 1)[0]
assert abs(mean_shift - 1 / 3) < 1e-10

# Half-space response from the equilibrium equations, sinusoidal shear load
x, z, a, b, c, d = sp.symbols("x z a b c d", real=True)
lame, shear = sp.Integer(2), sp.Integer(3)
u = (a + b * z) * sp.exp(-z) * sp.cos(x)
w = (c + d * z) * sp.exp(-z) * sp.sin(x)
eq_x = ((lame + 2 * shear) * sp.diff(u, x, 2) + shear * sp.diff(u, z, 2)
        + (lame + shear) * sp.diff(w, x, z))
eq_z = ((lame + 2 * shear) * sp.diff(w, z, 2) + shear * sp.diff(w, x, 2)
        + (lame + shear) * sp.diff(u, x, z))
normal = lame * sp.diff(u, x) + (lame + 2 * shear) * sp.diff(w, z)
tangential = shear * (sp.diff(u, z) + sp.diff(w, x))
conditions = [normal.subs({x: sp.pi / 2, z: 0}),
              tangential.subs({x: 0, z: 0}) + 1]
for depth in (0, 1):
    conditions.append(sp.expand(eq_x.subs({x: 0, z: depth}) * sp.exp(depth)))
    conditions.append(sp.expand(
        eq_z.subs({x: sp.pi / 2, z: depth}) * sp.exp(depth)))
solution = sp.solve(conditions, [a, b, c, d], dict=True)[0]
half_space_modulus = 4 * shear * (lame + shear) / (lame + 2 * shear)
assert abs(float(solution[a] - 2 / half_space_modulus)) < 1e-12

# Elastic cost: thin weakly bonded island, then the example island
thin_base = Mp / 15.0**2
thin_bond = 1 / (1 / thin_base + 1 / (3 * mu))
K_thin_fe, _ = island_finite_elements(40, 1, E, nu, thin_base, 120, 6)
K_thin = closure_stiffness(Mp, 1, 40, thin_bond)
assert abs(K_thin_fe / K_thin - 1) < 0.01
K_coarse, _ = island_finite_elements(L, h, E, nu, k_substrate, 40, 20)
K_fe, mean_fe = island_finite_elements(L, h, E, nu, k_substrate, 80, 40)
assert abs(K_coarse / K_fe - 1) < 0.01
assert abs(K_fe / K - 1) < 0.10
_, mean_stiff = island_finite_elements(L, h, E, nu, 50 * k_substrate, 40, 20)
assert abs(mean_fe * L / Mp - 1) < 1e-7
assert abs(mean_stiff * L / Mp - 1) < 1e-7
K_series = harmonic_stiffness(Mp, h, L, lambda p: k + 0 * p)
assert abs(K_series / K - 1) < 1e-4


def plate_bond(p):
    return 1 / (2 / (Mp_plate * p) + h / (3 * mu))


# The half-space values use height-averaged film displacements. In full 2D
# elasticity the cost of closing a gap right down to the bonded base corner
# diverges logarithmically, so a finite cost needs a small opening there.
K_half_space = harmonic_stiffness(Mp, h, L, plate_bond)

# Anchoring: a finite patch loses its tension when the bond is weakened
for decay in (5.0, 20.5, 200.0):
    expected = 1 - 1 / np.cosh(41 / (2 * decay))
    assert abs(patch_tension(decay) / expected - 1) < 0.01
patch_bonded = patch_tension(ell / L)
patch_weak = patch_tension(1000 * ell / L)
assert abs(patch_bonded - 1) < 1e-3 and patch_weak < 0.01

# Adhesion path; gaps in units of adhesion_length, energies in units of W
# All gaps move in step here. With unequal gaps, those that snap first widen
# their neighbours, which can then stay open behind a barrier.
q = K * adhesion_length**2 / W
x_snap = float(1 - lambertw(-np.e * q, -1).real)
reduced_snap = x_snap**2 / (x_snap - 1)
reduced_max = gap_max / adhesion_length


def path_energy(opening, initial):
    return (q * (initial - opening)**2 / 2
            - (1 + opening) * np.exp(-opening))


def number_of_minima(initial):
    grid = np.linspace(-0.5, initial, 20001)
    slope = np.diff(path_energy(grid, initial))
    return int(np.sum((slope[:-1] < 0) & (slope[1:] > 0)))


assert number_of_minima(0.99 * reduced_snap) == 1
assert number_of_minima(1.01 * reduced_snap) == 2


def closed_state(initial):
    return minimize_scalar(path_energy, bounds=(0, 1), args=(initial,),
                           method="bounded", options={"xatol": 1e-10})


def closed_minus_open(initial):
    opened = minimize_scalar(path_energy, bounds=(x_snap, initial),
                             args=(initial,), method="bounded",
                             options={"xatol": 1e-10})
    return closed_state(initial).fun - opened.fun


equal_energy = brentq(closed_minus_open, 1.05 * reduced_snap,
                      1.5 * reduced_max)
assert abs(equal_energy / reduced_max - 1) < 0.03


def front_shift(initial):
    """Growth of closed length under overdamped motion, in grid cells."""
    y = np.arange(500)
    s = (initial - 0.1) * np.exp(-np.maximum(y - 250, 0) * np.sqrt(q / 9))
    early = 0
    for step in range(20000):
        padded = np.concatenate((s[:1], s, s[-1:]))
        curvature = padded[2:] - 2 * s + padded[:-2]
        opening = initial - s
        s = s + 0.04 * (9 * curvature - q * s + opening * np.exp(-opening))
        if step == 5000:
            early = np.sum(initial - s < 1)
    return int(np.sum(initial - s < 1)) - int(early)


shift_below = front_shift(0.9 * reduced_max)
shift_above = front_shift(1.1 * reduced_max)
assert shift_below > 5 and shift_above < -5

gap_snap = reduced_snap * adhesion_length
stress_snap = Mp * gap_snap / L
residual = closed_state(reduced_max).x / reduced_max

# Plate curvature: full two-layer laminate against the thin-film formula
t = h / plate_thickness
layer_plate = Mp_plate * np.array([[1, nu_plate], [nu_plate, 1]])
layer_film = Mp * np.array([[1, nu], [nu, 1]])
film_stress = stress_max * np.array([1, nu])
first_moment = ((0.5 + t)**2 - 0.25) / 2
second_moment = ((0.5 + t)**3 - 0.125) / 3
laminate = np.block([
    [layer_plate + layer_film * t, layer_film * first_moment],
    [layer_film * first_moment,
     layer_plate / 12 + layer_film * second_moment]])
response = np.linalg.solve(
    laminate, -np.r_[film_stress * t, film_stress * first_moment])
curvature_laminate = abs(response[2]) / plate_thickness * 1e9
curvature = (6 * h * stress_max * (1 - nu_plate * nu)
             / (E_plate * plate_thickness**2) * 1e9)
assert abs(curvature_laminate / curvature - 1) < 0.005

# Sizes of neglected effects, from rough typical inputs
# The dislocation line energy takes the plate to be as stiff as iron; the
# softer plate lowers the stress for dislocation motion to about half.
hamaker = 0.3


def attraction_slope(g):
    r = g / adhesion_length
    return (W / adhesion_length**2 * (r - 1) * np.exp(-r)
            + hamaker / (2 * np.pi * g**4) - K)


g_vdw = brentq(attraction_slope, 3 * adhesion_length, 3.0)
r_vdw = g_vdw / adhesion_length
pull_vdw = (W / adhesion_length * r_vdw * np.exp(-r_vdw)
            + hamaker / (6 * np.pi * g_vdw**3))
gap_snap_vdw = g_vdw + pull_vdw / K
C11, C12, C44 = 230.0, 135.0, 117.0
S11 = (C11 + C12) / ((C11 - C12) * (C11 + 2 * C12))
S12 = -C12 / ((C11 - C12) * (C11 + 2 * C12))
E100 = 1 / S11
E111 = 1 / (S11 - 2 * (S11 - S12 - 1 / (2 * C44)) / 3)
lattice, schmid = 0.287, 0.4
burgers = lattice * np.sqrt(3) / 2
stress_dislocation = (mu * burgers * np.log(h / burgers)
                      / (4 * np.pi * (1 - nu) * h * schmid))
atom_work = stress_max * lattice**3 / 2 * 1e-18 / constants.e
thermal_energy = constants.k * temperature / constants.e
expansion_difference, cooling = 5e-6, 50.0
stress_thermal = E / (1 - nu) * expansion_difference * cooling
surface_stress = 2.0

print(f"Iron E, nu (rough): {E:.0f} GPa, {nu:.2f}")
print(f"Surface, boundary energy: {gamma_s:.1f}, {gamma_gb:.1f} J/m^2")
print(f"Island width L, height h: {L:.0f}, {h:.0f} nm")
print(f"Plate E, nu: {E_plate:.0f} GPa, {nu_plate:.2f}")
print(f"Plate thickness: {plate_thickness * 1e-6:.2f} mm")
print(f"Adhesion length: {adhesion_length:.2f} nm")
print(f"Released energy W: {W:.2f} J/m^2")
print(f"Plane-strain modulus: {Mp:.1f} GPa; shear: {mu:.1f} GPa")
print(f"Substrate stiffness: {k_substrate:.2f} GPa/nm")
print(f"Total bond stiffness k: {k:.2f} GPa/nm")
print(f"Strain decay length: {ell:.1f} nm")
print(f"Closure stiffness K: {K:.2f} GPa/nm")
print(f"Uniform-strain K: {Mp / L:.2f} GPa/nm")
print(f"Energetic gap limit, joint closure: {gap_max:.3f} nm")
print(f"Mean strain at limit: {100 * gap_max / L:.2f} %")
print(f"Mean stress ceiling: {stress_max:.2f} GPa")
print(f"Uniform-strain ceiling: {np.sqrt(2 * Mp * W / L):.2f} GPa")
print(f"Boundary stress at limit: {K * gap_max:.2f} GPa")
print(f"Peak adhesion: {W / (np.e * adhesion_length):.1f} GPa")
print(f"q and x at barrier loss: {q:.5f}, {x_snap:.3f}")
print(f"Barrier-free gap, all in step: {gap_snap:.3f} nm")
print(f"Mean stress if all such gaps close: {stress_snap:.2f} GPa")
print(f"Front shift at 0.9 gap limit: {shift_below:+d} cells")
print(f"Front shift at 1.1 gap limit: {shift_above:+d} cells")
print(f"41-island patch, local springs, tension: {patch_bonded:.4f}")
print(f"Same, bond 1e6 times weaker: {patch_weak:.5f}")
print(f"Force per width at ceiling: {stress_max * h:.1f} N/m")
print(f"Plate curvature at ceiling: {curvature:.3f} 1/m")
print(f"Finite-element K: {K_fe:.2f} GPa/nm")
print(f"Half-space K: {K_half_space:.2f} GPa/nm")
print(f"Half-space ceiling: {Mp / L * np.sqrt(2 * W / K_half_space):.2f} GPa")
for width in (20.0, 80.0, 160.0):
    K_width = harmonic_stiffness(Mp, h, width, plate_bond)
    ceiling = Mp / width * np.sqrt(2 * W / K_width)
    print(f"Half-space ceiling, L={width:.0f} nm: {ceiling:.2f} GPa")
print(f"Residual opening / initial gap: {100 * residual:.2f} %")
print(f"Hamaker constant (rough): {hamaker:.1f} aJ")
print(f"Barrier-free gap with vdW, all in step: {gap_snap_vdw:.3f} nm")
print(f"Iron E along 100, 111: {E100:.0f}, {E111:.0f} GPa")
print(f"Dislocation stress if plate were iron: {stress_dislocation:.2f} GPa")
print(f"Work per atom at mean stress ceiling: {atom_work:.3f} eV")
print(f"Thermal energy at {temperature:.0f} K: {thermal_energy:.4f} eV")
print(f"Gap limit / 110 spacing: {gap_max * np.sqrt(2) / lattice:.2f}")
print(f"Expansion difference: {expansion_difference * 1e6:.0f} ppm/K")
print(f"Thermal stress, {cooling:.0f} K cooling: {stress_thermal:.3f} GPa")
print(f"Surface stress (rough): {surface_stress:.1f} N/m")
print("verified")
```

Output:

```
Iron E, nu (rough): 210 GPa, 0.29
Surface, boundary energy: 2.4, 0.8 J/m^2
Island width L, height h: 40, 10 nm
Plate E, nu: 70 GPa, 0.20
Plate thickness: 0.10 mm
Adhesion length: 0.06 nm
Released energy W: 4.00 J/m^2
Plane-strain modulus: 229.3 GPa; shear: 81.4 GPa
Substrate stiffness: 5.73 GPa/nm
Total bond stiffness k: 4.64 GPa/nm
Strain decay length: 22.2 nm
Closure stiffness K: 7.20 GPa/nm
Uniform-strain K: 5.73 GPa/nm
Energetic gap limit, joint closure: 1.054 nm
Mean strain at limit: 2.64 %
Mean stress ceiling: 6.04 GPa
Uniform-strain ceiling: 6.77 GPa
Boundary stress at limit: 7.59 GPa
Peak adhesion: 24.5 GPa
q and x at barrier loss: 0.00648, 6.796
Barrier-free gap, all in step: 0.478 nm
Mean stress if all such gaps close: 2.74 GPa
Front shift at 0.9 gap limit: +38 cells
Front shift at 1.1 gap limit: -32 cells
41-island patch, local springs, tension: 1.0000
Same, bond 1e6 times weaker: 0.00068
Force per width at ceiling: 60.4 N/m
Plate curvature at ceiling: 0.488 1/m
Finite-element K: 7.31 GPa/nm
Half-space K: 8.12 GPa/nm
Half-space ceiling: 5.69 GPa
Half-space ceiling, L=20 nm: 8.91 GPa
Half-space ceiling, L=80 nm: 3.35 GPa
Half-space ceiling, L=160 nm: 1.82 GPa
Residual opening / initial gap: 0.73 %
Hamaker constant (rough): 0.3 aJ
Barrier-free gap with vdW, all in step: 0.509 nm
Iron E along 100, 111: 130, 284 GPa
Dislocation stress if plate were iron: 2.09 GPa
Work per atom at mean stress ceiling: 0.446 eV
Thermal energy at 300 K: 0.0259 eV
Gap limit / 110 spacing: 5.19
Expansion difference: 5 ppm/K
Thermal stress, 50 K cooling: 0.074 GPa
Surface stress (rough): 2.0 N/m
verified
```
